# Relative solute excess and the dividing surface at a planar binary interface: a numerical check

```python
"""
Result under test: at a planar interface between phases alpha (left) and beta
(right), the relative solute excess
    G_rel = G2 - G1 * (c2a - c2b) / (c1a - c1b)
does not depend on the dividing-surface position z0, while each G_i moves by
-(c_ia - c_ib) per unit shift. Along coexistence at constant temperature,
    d(gamma) = -G_rel d(mu2).
c_ia, c_ib: bulk concentrations of component i; G_i: excess atoms per area;
gamma: interfacial free energy per area; mu_i: chemical potentials.
Example: component 1 = Si, component 2 = Al, alpha = Si crystal, beta = Al metal.
Lengths are in nm and energies in eV, except in the lattice model (reduced units).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve

nodes, weights = np.polynomial.legendre.leggauss(12)


def integrate(func, low, high):
    """Composite Gauss-Legendre quadrature with panels of at most 0.1."""
    edges = np.linspace(low, high, int(np.ceil((high - low) / 0.1)) + 1)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[:-1] + edges[1:])[:, None] / 2
    return float(np.sum(func(mid + half * nodes) * weights * half))


def excess(profile, bulk, z0, window):
    """Gibbs excess from its defining integrals."""
    left = integrate(lambda z: profile(z) - bulk[0], -window, z0)
    right = integrate(lambda z: profile(z) - bulk[1], z0, window)
    return left + right


# ---------------- Al/Si contact: rough bulk values, chosen profile -------------
temperature = 800.0
kT = const.k * temperature / const.e
si_bulk = (49.7, 0.6)
al_bulk = (0.005, 57.4)
step_width, si_centre, al_centre = 0.20, 0.05, 0.07
peak_height, peak_width = 3.0, 0.40
window = 10.0


def smooth_step(z, bulk, centre):
    return (bulk[0] + bulk[1]) / 2 - (bulk[0] - bulk[1]) / 2 * np.tanh(
        (z - centre) / step_width)


def enrichment(z):
    return peak_height * np.exp(-((z - si_centre) / peak_width) ** 2)


def si_profile(z):
    return smooth_step(z, si_bulk, si_centre)


def al_profile(z):
    return smooth_step(z, al_bulk, al_centre) + enrichment(z)


d_si = si_bulk[0] - si_bulk[1]
d_al = al_bulk[0] - al_bulk[1]
ratio = d_al / d_si


def relative(z0, half_window=window):
    return (excess(al_profile, al_bulk, z0, half_window)
            - ratio * excess(si_profile, si_bulk, z0, half_window))


positions = (-0.5, 0.0, 0.5)
table = [(z0, excess(si_profile, si_bulk, z0, window),
          excess(al_profile, al_bulk, z0, window), relative(z0))
         for z0 in positions]
g_rel = table[1][3]
for z0, g_si, g_al, rel in table:
    assert abs(rel - g_rel) < 1e-9
    assert abs(g_si - table[1][1] + d_si * z0) < 1e-9
    assert abs(g_al - table[1][2] + d_al * z0) < 1e-9
assert abs(relative(0.0, 14.0) - g_rel) < 1e-9
# Counting form of the excess
atoms_al = integrate(al_profile, -window, window)
counted = atoms_al - al_bulk[0] * (0.5 + window) - al_bulk[1] * (window - 0.5)
assert abs(counted - table[2][2]) < 1e-8
# Closed form for this particular profile
closed = peak_height * peak_width * np.sqrt(np.pi) + d_al * (al_centre - si_centre)
assert abs(closed - g_rel) < 1e-9
# Surface on which the Si excess vanishes, found by root search
z_si = brentq(lambda z: excess(si_profile, si_bulk, z, window), -1, 1, xtol=1e-13)
al_at_z_si = excess(al_profile, al_bulk, z_si, window)
assert abs(al_at_z_si - g_rel) < 1e-8
assert abs(z_si - table[1][1] / d_si) < 1e-9
# Exchanged roles: Si excess on the surface where the Al excess vanishes
z_al = brentq(lambda z: excess(al_profile, al_bulk, z, window), -1, 1, xtol=1e-13)
si_at_z_al = excess(si_profile, si_bulk, z_al, window)
assert abs(si_at_z_al + g_rel / ratio) < 1e-8
# A one-phase ratio does not give an invariant
one_phase = [row[2] - al_bulk[0] / si_bulk[0] * row[1] for row in table]
one_phase_drift = one_phase[2] - one_phase[0]
assert abs(one_phase_drift) > 1
# Equal bulk concentrations: that individual excess does not move
flat = [excess(lambda z: 2.0 + enrichment(z), (2.0, 2.0), z, window)
        for z in positions]
assert np.ptp(flat) < 1e-9

# ---------------- layered mean-field lattice mixture with vacancies -----------
bond = np.array([[1.0, 0.3], [0.3, 0.8]])
lattice_T, layers = 1.0, 40


def occupations(u):
    weight = np.exp(u)
    return weight / (1 + weight.sum(axis=-1, keepdims=True))


def bulk_state(x):
    vacancy = 1 - x.sum()
    mu = lattice_T * np.log(x / vacancy) - 6 * bond @ x
    pressure = -lattice_T * np.log(vacancy) - 3 * x @ bond @ x
    return mu, pressure


def lattice_interface(mu2):
    guess_a, guess_b = np.array([0.932, 0.040]), np.array([0.038, 0.912])

    def mismatch(v):
        mu_a, p_a = bulk_state(occupations(v[:2]))
        mu_b, p_b = bulk_state(occupations(v[2:4]))
        return [mu_a[0] - v[4], mu_a[1] - mu2, mu_b[0] - v[4],
                mu_b[1] - mu2, p_a - p_b]

    start = np.r_[np.log(guess_a / (1 - guess_a.sum())),
                  np.log(guess_b / (1 - guess_b.sum())), -2.16]
    sol = fsolve(mismatch, start, xtol=1e-13)
    assert np.max(np.abs(mismatch(sol))) < 1e-10
    xa, xb = occupations(sol[:2]), occupations(sol[2:4])
    assert xa[0] - xb[0] > 0.5
    mu = np.array([sol[4], mu2])
    pressure = bulk_state(xa)[1]
    x = np.vstack([np.tile(xa, (layers // 2, 1)), np.tile(xb, (layers // 2, 1))])

    def neighbours(y):
        padded = np.vstack([xa, y, xb])
        return 4 * y + padded[:-2] + padded[2:]

    for _ in range(20000):
        new = occupations((mu + neighbours(x) @ bond) / lattice_T)
        change = np.max(np.abs(new - x))
        x = new
        if change < 1e-14:
            break
    assert change < 1e-8
    vacancy = 1 - x.sum(axis=1)
    omega = (lattice_T * ((x * np.log(x)).sum(axis=1) + vacancy * np.log(vacancy))
             - x @ mu - 0.5 * (x * (neighbours(x) @ bond)).sum(axis=1))
    return float(np.sum(omega + pressure)), pressure, mu[0], xa, xb, x


mu2_mid, mu2_step = -1.5, 1e-3
low = lattice_interface(mu2_mid - mu2_step)
mid = lattice_interface(mu2_mid)
high = lattice_interface(mu2_mid + mu2_step)
slope_gamma, slope_p, slope_mu1 = [
    (high[k] - low[k]) / (2 * mu2_step) for k in range(3)]
xa, xb, x_layers = mid[3:]
lattice_ratio = (xa[1] - xb[1]) / (xa[0] - xb[0])


def lattice_excess(z0):
    return x_layers.sum(axis=0) - xa * z0 - xb * (layers - z0)


g_20, g_21 = lattice_excess(20.0), lattice_excess(21.0)
lattice_rel = g_20[1] - lattice_ratio * g_20[0]
assert abs(slope_gamma + lattice_rel) < 2e-5 + 1e-3 * abs(lattice_rel)
assert abs(slope_mu1 + lattice_ratio) < 1e-4
assert abs(slope_p - (xa[1] - xa[0] * lattice_ratio)) < 1e-4
assert abs(g_21[1] - g_20[1]) > 0.5

# ---------------- response of the contact to pressure -------------------------
eV_per_nm3 = const.e / 1e-27
eV_per_nm2 = const.e / 1e-18
pressure_step = 100e6 / eV_per_nm3
d_mu = np.linalg.solve([[si_bulk[0], al_bulk[0]], [si_bulk[1], al_bulk[1]]],
                       [pressure_step, pressure_step])
d_gamma = -g_rel * d_mu[1]
d_gamma_two_terms = -table[2][1] * d_mu[0] - table[2][2] * d_mu[1]
assert abs(d_gamma - d_gamma_two_terms) < 1e-9

# ---------------- sizes of neglected effects ----------------------------------
# Bulk references taken at room temperature instead of at the anneal
expansion_si, expansion_al = 3.8e-6, 2.6e-5
cooling = temperature - 300.0
scale_si = (1 + expansion_si * cooling) ** 3
scale_al = (1 + expansion_al * cooling) ** 3
cold_si = (si_bulk[0] * scale_si, si_bulk[1] * scale_al)
cold_al = (al_bulk[0] * scale_si, al_bulk[1] * scale_al)
cold_ratio = (cold_al[0] - cold_al[1]) / (cold_si[0] - cold_si[1])


def cold_relative(z0, half_window):
    return (excess(al_profile, cold_al, z0, half_window)
            - cold_ratio * excess(si_profile, cold_si, z0, half_window))


cold_5, cold_10 = cold_relative(0.0, 5.0), cold_relative(0.0, 10.0)
assert abs(cold_relative(0.5, 10.0) - cold_10) < 1e-8
assert abs(cold_10 - cold_5) > 1


# Si content of the metal falling linearly by 10 percent across the window
def ramped_si(z):
    return si_profile(z) - 0.1 * si_bulk[1] * np.maximum(z, 0) / window


ramp_error = -ratio * (excess(ramped_si, si_bulk, 0.0, window) - table[1][1])

# Spherical Al spike in Si
radius = 50.0


def sphere_excess(profile, bulk, surface):
    def shell(r, reference):
        return (profile(radius - r) - reference) * r ** 2
    inner = integrate(lambda r: shell(r, bulk[1]), radius - window, surface)
    outer = integrate(lambda r: shell(r, bulk[0]), surface, radius + window)
    return (inner + outer) / surface ** 2


def sphere_relative(surface):
    return (sphere_excess(al_profile, al_bulk, surface)
            - ratio * sphere_excess(si_profile, si_bulk, surface))


sphere_50, sphere_505 = sphere_relative(50.0), sphere_relative(50.5)
assert abs(sphere_505 / sphere_50 - (50.0 / 50.5) ** 2) < 1e-7
gamma_rough = 0.5
capillary_MPa = 2 * gamma_rough / (radius * 1e-9) / 1e6

# Limiting case of mobile, fully ionized acceptors and holes (nonlinear screening).
# At 800 K Al diffuses in Si too slowly to reach it in an ordinary anneal. Acceptors
# replace Si, so the relative excess changes by much less than their surplus.
permittivity = 11.7 * const.epsilon_0 / const.e * 1e-9
screening = np.sqrt(permittivity * kT / (2 * al_bulk[0]))
band_bending = 0.4
y0 = band_bending / kT


def reduced_potential(z):
    return 4 * np.arctanh(np.tanh(y0 / 4) * np.exp(-z / screening))


z_test, dz = 1.0, 1e-3
curvature = (reduced_potential(z_test + dz) - 2 * reduced_potential(z_test)
             + reduced_potential(z_test - dz)) / dz ** 2
assert abs(curvature * screening ** 2 / np.sinh(reduced_potential(z_test)) - 1) < 1e-4


def acceptor_surplus(z):
    return al_bulk[0] * np.expm1(reduced_potential(z))


space_charge = integrate(acceptor_surplus, 0.0, 60.0)
space_charge_tail = integrate(acceptor_surplus, window, 60.0)
space_charge_closed = 2 * al_bulk[0] * screening * np.expm1(y0 / 2)
assert abs(space_charge / space_charge_closed - 1) < 1e-5
hole_mass = 0.8
valence_states = 2 * (2 * np.pi * hole_mass * const.m_e * const.k * temperature
                      / const.h ** 2) ** 1.5 * 1e-27
degeneracy = al_bulk[0] / valence_states

# ---------------- printed numbers ---------------------------------------------
print(f"Temperature: {temperature:.0f} K; kT = {kT:.4f} eV")
print(f"Si concentration in Si crystal, in Al metal: {si_bulk[0]}, {si_bulk[1]} nm^-3")
print(f"Al concentration in Si crystal, in Al metal: {al_bulk[0]}, {al_bulk[1]} nm^-3")
print(f"Step width: {step_width} nm; Si, Al step centres: {si_centre}, {al_centre} nm")
print(f"Al enrichment height: {peak_height} nm^-3; width: {peak_width} nm")
print(f"Half-window: {window} nm")
print(f"Concentration difference Si, Al: {d_si:.3f}, {d_al:.3f} nm^-3")
print(f"Ratio of differences Al/Si: {ratio:.5f}")
for z0, g_si, g_al, rel in table:
    print(f"z0 = {z0:+.1f} nm: Si excess {g_si:+.4f}, Al excess {g_al:+.4f}, "
          f"relative {rel:+.4f} nm^-2")
print(f"Relative Al excess: {g_rel:.4f} nm^-2 = {g_rel / 100:.6f} angstrom^-2")
print(f"Enrichment part: {peak_height * peak_width * np.sqrt(np.pi):.4f} nm^-2")
print(f"Step-offset part: {d_al * (al_centre - si_centre):.4f} nm^-2")
print(f"Surface of zero Si excess: {z_si:.4f} nm; Al excess there {al_at_z_si:.4f} nm^-2")
print(f"Surface of zero Al excess: {z_al:.4f} nm; Si excess there {si_at_z_al:.4f} nm^-2")
print(f"One-phase-ratio combination, change from z0=-0.5 to 0.5 nm: "
      f"{one_phase_drift:.3f} nm^-2")
print("Lattice model (energies in 1-1 bond energy, lengths in layer spacing):")
print(f"  bonds 11, 22, 12: {bond[0,0]}, {bond[1,1]}, {bond[0,1]}; kT = {lattice_T}")
print(f"  mu2 = {mu2_mid}; mu1 = {mid[2]:.5f}; pressure = {mid[1]:.5f}")
print(f"  occupations alpha: {xa[0]:.5f}, {xa[1]:.5f}; beta: {xb[0]:.5f}, {xb[1]:.5f}")
print(f"  interfacial free energy: {mid[0]:.6f}")
print(f"  solute excess at z0 = 20, 21: {g_20[1]:.5f}, {g_21[1]:.5f}")
print(f"  relative excess: {lattice_rel:.6f}; -dgamma/dmu2: {-slope_gamma:.6f}")
print(f"  dmu1/dmu2: {slope_mu1:.5f}; minus ratio of differences: {-lattice_ratio:.5f}")
print(f"  dp/dmu2: {slope_p:.5f}; formula: {xa[1] - xa[0] * lattice_ratio:.5f}")
print(f"100 MPa on contact: change of mu_Si, mu_Al: {d_mu[0]:.5f}, {d_mu[1]:.5f} eV")
print(f"  adsorption part of the change of interfacial free energy: {d_gamma:.5f} eV/nm^2 "
      f"= {d_gamma * eV_per_nm2 * 1000:.3f} mJ/m^2")
print("Neglected effects (rough):")
print(f"  linear expansion Si, Al: {expansion_si:.1e}, {expansion_al:.1e} K^-1")
print(f"  relative excess with 300 K references, half-window 5 nm: {cold_5:.3f} nm^-2")
print(f"  same, half-window 10 nm: {cold_10:.3f} nm^-2")
print(f"  error from 10 percent fall of Si in metal at fixed Al profile: {ramp_error:.3f} nm^-2")
print(f"  sphere {radius:.0f} nm: relative excess at R=50, 50.5 nm: "
      f"{sphere_50:.4f}, {sphere_505:.4f} nm^-2")
print(f"  capillary pressure for {gamma_rough} J/m^2: {capillary_MPa:.1f} MPa")
print(f"  100 MPa stress shift of mu_Al relative to kT: {d_mu[1] / kT:.3f}")
print(f"  screening length: {screening:.3f} nm; band bending: {band_bending} eV")
print(f"  acceptor excess in space charge, if mobile and fully ionized: {space_charge:.4f} nm^-2")
print(f"  part of it beyond 10 nm: {space_charge_tail:.6f} nm^-2")
print(f"  hole mass: {hole_mass} m_e; hole density / valence-band density: {degeneracy:.4f}")
print("verified")
```

It prints:

```
Temperature: 800 K; kT = 0.0689 eV
Si concentration in Si crystal, in Al metal: 49.7, 0.6 nm^-3
Al concentration in Si crystal, in Al metal: 0.005, 57.4 nm^-3
Step width: 0.2 nm; Si, Al step centres: 0.05, 0.07 nm
Al enrichment height: 3.0 nm^-3; width: 0.4 nm
Half-window: 10.0 nm
Concentration difference Si, Al: 49.100, -57.395 nm^-3
Ratio of differences Al/Si: -1.16894
z0 = -0.5 nm: Si excess +27.0050, Al excess -30.5882, relative +0.9790 nm^-2
z0 = +0.0 nm: Si excess +2.4550, Al excess -1.8907, relative +0.9790 nm^-2
z0 = +0.5 nm: Si excess -22.0950, Al excess +26.8068, relative +0.9790 nm^-2
Relative Al excess: 0.9790 nm^-2 = 0.009790 angstrom^-2
Enrichment part: 2.1269 nm^-2
Step-offset part: -1.1479 nm^-2
Surface of zero Si excess: 0.0500 nm; Al excess there 0.9790 nm^-2
Surface of zero Al excess: 0.0329 nm; Si excess there 0.8375 nm^-2
One-phase-ratio combination, change from z0=-0.5 to 0.5 nm: 57.400 nm^-2
Lattice model (energies in 1-1 bond energy, lengths in layer spacing):
  bonds 11, 22, 12: 1.0, 0.8, 0.3; kT = 1.0
  mu2 = -1.5; mu1 = -2.07891; pressure = 0.97402
  occupations alpha: 0.93857, 0.03623; beta: 0.03891, 0.91351
  interfacial free energy: 0.375366
  solute excess at z0 = 20, 21: -0.05185, 0.82543
  relative excess: -0.078195; -dgamma/dmu2: -0.078195
  dmu1/dmu2: 0.97512; minus ratio of differences: 0.97512
  dp/dmu2: 0.95145; formula: 0.95145
100 MPa on contact: change of mu_Si, mu_Al: 0.01256, 0.01074 eV
  adsorption part of the change of interfacial free energy: -0.01052 eV/nm^2 = -1.685 mJ/m^2
Neglected effects (rough):
  linear expansion Si, Al: 3.8e-06, 2.6e-05 K^-1
  relative excess with 300 K references, half-window 5 nm: -12.121 nm^-2
  same, half-window 10 nm: -25.319 nm^-2
  error from 10 percent fall of Si in metal at fixed Al profile: -0.351 nm^-2
  sphere 50 nm: relative excess at R=50, 50.5 nm: 0.9776, 0.9583 nm^-2
  capillary pressure for 0.5 J/m^2: 20.0 MPa
  100 MPa stress shift of mu_Al relative to kT: 0.156
  screening length: 2.111 nm; band bending: 0.4 eV
  acceptor excess in space charge, if mobile and fully ionized: 0.3630 nm^-2
  part of it beyond 10 nm: 0.000334 nm^-2
  hole mass: 0.8 m_e; hole density / valence-band density: 0.0639
verified
```
